## Appendix: Row-hammer threshold from charge pumping by one interface trap

**Model.** An aggressor word line is on for $t_\text{on}$ and off for $t_\text{off}$, with $t_\text{on}+t_\text{off}=t_\text{RC}$. An interface trap holds at most one electron and has mean occupancy $f$. It captures only in the on phase, $\dot f=(1-f)/\tau_c$, and emits only in the off phase, $\dot f=-f/\tau_e$. A fraction $\eta$ of the emitted electrons reaches the victim's storage node and reduces its positive charge. A constant leakage $I_\text{leak}$ reduces it too. The bit fails when the mean loss equals $Q_\text{crit}$. All charges and currents are magnitudes, $q$ is the elementary charge, and the cycle count $N$ is treated as continuous. Define

$$a=e^{-t_\text{on}/\tau_c},\qquad b=e^{-t_\text{off}/\tau_e}.$$

The conditions are $t_\text{RC}$ = 45 ns, $\eta$ = 0.5 and $Q_\text{crit}$ = 3 × 10⁻¹⁵ C. The assumed model parameters are $t_\text{on}$ = 30 ns, $\tau_c$ = 50 ns, $\tau_e$ = 30 ns and $I_\text{leak}$ = 10⁻¹⁵ A.

### Wrong attempt

1. At each turn-on the trap is empty: $f_0=0$.
2. At turn-off its occupancy is $f_1=1-a$.
3. The off phase releases $n_\text{wrong}=(1-a)(1-b)$ = 0.178 electrons per cycle.
4. The loss after $N$ cycles is $N(q\eta n_\text{wrong}+I_\text{leak}t_\text{RC})$, so the threshold is $N_\text{wrong}$ = 2.10 × 10⁵ cycles.

### Symptom

Each cycle captures $1-a$ electrons but releases $(1-a)(1-b)$. The difference, $b(1-a)$ = 0.274, stays behind. Over $N_\text{wrong}$ cycles this adds up to 5.75 × 10⁴ electrons in a trap that holds at most one.

### Faulty line

Line 1 fails from the second cycle on, because the first off phase ends with occupancy $b(1-a)>0$. The attempt gives every cycle the release of a first cycle that starts with an empty trap.

### Mended derivation

Let counting start in the periodic steady state. The two phases then require

$$f_1=1-(1-f_0)a,\qquad f_0=bf_1.$$

Eliminating $f_0$ gives $f_1=(1-a)/(1-ab)$. The release per cycle is

$$n=f_1-f_0=\frac{(1-a)(1-b)}{1-ab},$$

which equals the capture per cycle, $(1-f_0)(1-a)$. For $N_t$ identical, independent traps, $n$ is multiplied by $N_t$; here $N_t=1$.

Hammering lasts $t=Nt_\text{RC}$, so the failure condition $Q_\text{crit}=q\eta nN+I_\text{leak}t$ gives

$$N_\text{HC}=\frac{Q_\text{crit}}{q\eta n+I_\text{leak}t_\text{RC}}.$$

### Size of the error

The correct release is $n$ = 0.266 electrons per cycle, and $N_\text{HC}$ = 1.40 × 10⁵ cycles, reached after 6.32 ms. The wrong attempt overstates the threshold by 49.7 %. For $I_\text{leak}=0$ the overstatement factor is $1/(1-ab)$ = 1.50.

### Separation from passing-gate barrier lowering

Set $I_\text{leak}=0$. If barrier lowering instead drives a constant current $I_\text{sub}$ into the node during the on phase alone, failure occurs at

$$Nt_\text{on}=\frac{Q_\text{crit}}{I_\text{sub}}.$$

For the trap at fixed $t_\text{off}$,

$$\frac{\partial n}{\partial t_\text{on}}=\frac{a(1-b)^2}{\tau_c(1-ab)^2},$$

which decreases as $t_\text{on}$ grows. Since $n=0$ at $t_\text{on}=0$, the ratio $n/t_\text{on}$ falls and $N_\text{HC}t_\text{on}$ rises. Doubling $t_\text{on}$ at fixed $t_\text{off}$ therefore divides the trap threshold by 1.26, but the passing-gate threshold by 2.